# Square-Root Dispersion of the Plasmon in a Two-Dimensional Electron Sheet: a numerical check

```python
"""
Result under test (Hartree atomic units): a sheet of electrons with areal
density n and mass m in a uniform medium of permittivity kappa carries a
nonretarded long-wave plasmon with
    omega^2 = a q,   a = 2 pi n / (kappa m),
so omega vanishes as the square root of the wavevector q.
Also tested: the corrections from collisions (time tau), electron motion,
exchange, retardation, well thickness, and a nearby surface or gate.
g is the spin times valley degeneracy, k_f the Fermi wavevector.
The example is a strained-Si well in SiGe with rough typical parameters.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq

pi = np.pi
bohr = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0]
time_au = sc.hbar / hartree
nm = 1e-9 / bohr                      # one nanometre in bohr
mev = 1e-3 * sc.e / hartree           # one meV in hartree
c_light = 1 / sc.fine_structure

# Chosen inputs
density_cm2 = 5e11
mass = 0.19
mass_perp = 0.92
kappa = 13.0
kappa_well = 11.7
g = 4
width_nm = 10.0
wavelength_nm = 500.0
temp_cold, temp_room = 4.0, 300.0
mobility_cold, mobility_room = 1e5, 2e3     # cm2/Vs

n = density_cm2 * 1e4 * bohr**2
q_nm = 2 * pi / wavelength_nm
q = q_nm / nm
a = 2 * pi * n / (kappa * mass)
omega = np.sqrt(a * q)
k_f = np.sqrt(4 * pi * n / g)
v_f = k_f / mass
e_f = k_f**2 / (2 * mass)


def close(value, reference, tolerance):
    return abs(value - reference) <= tolerance * abs(reference)


# Conversion to SI, checked against the SI form of the law
omega_si = omega / time_au
omega_si_direct = np.sqrt(density_cm2 * 1e4 * sc.e**2 * q_nm * 1e9
                          / (2 * sc.epsilon_0 * kappa * mass * sc.m_e))
assert close(omega_si, omega_si_direct, 1e-7)


# Coulomb forces on discrete charged lines: no continuum field is assumed.
# Units here: n = m = kappa = 1 and period 1.
def line_sheet_omega2(number, waves):
    x = np.arange(number) / number
    wave = np.cos(2 * pi * waves * x)
    shift = 1e-3 / number * wave
    position = x + shift
    gap = position[:, None] - position[None, :]
    np.fill_diagonal(gap, 0.5)        # cotangent zero: no self-force
    force = 2 * pi / number * np.sum(1 / np.tan(pi * gap), axis=1)
    omega2 = -np.dot(force, wave) / np.dot(shift, wave)
    residual = np.linalg.norm(force + omega2 * shift)
    assert residual < 1e-3 * np.linalg.norm(force)   # a normal mode
    return omega2


wave_numbers = np.array([1, 2, 4, 8])
# The granularity error is linear in line spacing; extrapolate it away.
line_omega2 = np.array([2 * line_sheet_omega2(800, s)
                        - line_sheet_omega2(400, s) for s in wave_numbers])
assert np.allclose(line_omega2, 2 * pi * (2 * pi * wave_numbers), rtol=1e-4)
exponent = np.polyfit(np.log(wave_numbers), 0.5 * np.log(line_omega2), 1)[0]
assert abs(exponent - 0.5) < 1e-4


# Finite-volume Poisson solution across the sheet, lengths in nm.
# Solves -(kappa phi')' + kappa q^2 phi = delta(z).
def sheet_potential(wavevector, permittivity, top=1500.0):
    bottom, step = -1500.0, 0.5
    cells = int(round((top - bottom) / step))
    edges = bottom + step * np.arange(cells + 1)
    eps = permittivity(edges[:-1] + step / 2)
    z = edges[1:-1]
    pair = eps[:-1] + eps[1:]
    bands = np.zeros((3, z.size))
    bands[0, 1:] = -eps[1:-1] / step**2
    bands[1] = pair / step**2 + wavevector**2 * pair / 2
    bands[2, :-1] = -eps[1:-1] / step**2
    source = np.zeros(z.size)
    centre = np.argmin(abs(z))
    source[centre] = 1 / step
    return z, solve_banded((1, 1), bands, source), centre


def uniform(z):
    return np.full(z.shape, kappa)


for trial_q in (q_nm / 2, q_nm, 2 * q_nm):
    z, phi, centre = sheet_potential(trial_q, uniform)
    assert close(phi[centre], 1 / (2 * kappa * trial_q), 1e-4)
    away = np.argmin(abs(z - 100))
    assert close(phi[away] / phi[centre], np.exp(-trial_q * 100), 1e-3)

_, phi, centre = sheet_potential(q_nm, uniform)
phi_uniform = phi[centre]
surface_shift = {}
for depth in (200.0, 50.0):
    _, phi, centre = sheet_potential(
        q_nm, lambda z: np.where(z < depth, kappa, 1.0))
    air = phi[centre] / phi_uniform
    _, phi, centre = sheet_potential(q_nm, uniform, top=depth)
    metal = phi[centre] / phi_uniform
    image = np.exp(-2 * q_nm * depth)
    assert close(air, 1 + (kappa - 1) / (kappa + 1) * image, 2e-4)
    assert close(metal, 1 - image, 2e-4)
    surface_shift[depth] = (air - 1, metal - 1)

_, phi, centre = sheet_potential(
    q_nm, lambda z: np.where(abs(z) < width_nm / 2, kappa_well, kappa))
mismatch_shift = phi[centre] / phi_uniform - 1


# Collisions: eigenvalues of the linearized continuity and Newton equations
def drude_modes(wavevector, tau):
    potential_per_strain = -2 * pi * n / (kappa * wavevector)
    matrix = np.array([[0, -1j * wavevector],
                       [1j * wavevector * potential_per_strain / mass,
                        -1 / tau]])
    return 1j * np.linalg.eigvals(matrix)


def collision_time(mobility):
    return mobility * 1e-4 * mass * sc.m_e / sc.e / time_au


tau_cold = collision_time(mobility_cold)
tau_room = collision_time(mobility_room)
q_damp = 1 / (4 * a * tau_cold**2)
for trial_q, tau in ((q, tau_cold), (q, tau_room), (3 * q_damp, tau_cold),
                     (q_damp / 2, tau_cold)):
    root = np.sqrt(complex(a * trial_q - 1 / (4 * tau**2)))
    modes = drude_modes(trial_q, tau)
    for sign in (1, -1):
        formula = -0.5j / tau + sign * root
        assert min(abs(modes - formula)) < 1e-6 * abs(formula)
assert max(abs(drude_modes(q_damp / 2, tau_cold).real)) < 1e-6 / tau_cold
omega_room = max(drude_modes(q, tau_room).real)


# Random-phase plasmon from the Lindhard sum over filled states
angles = pi * np.arange(1, 401) / 401
cosines, disk_weights = np.cos(angles), pi / 401 * np.sin(angles)**2


def disk_response(wavevector, frequency, fermi_k):
    fermi_k = np.atleast_1d(fermi_k)[:, None]
    doppler = wavevector * fermi_k * cosines / mass
    recoil = wavevector**2 / (2 * mass)
    terms = (1 / (frequency - doppler - recoil)
             - 1 / (frequency - doppler + recoil))
    return g / (2 * pi**2) * fermi_k[:, 0]**2 * (terms @ disk_weights)


def rpa_ratio(wavevector, fermi_k, weights):
    """Plasmon frequency divided by sqrt(a q)."""
    base = np.sqrt(a * wavevector)
    coulomb = 2 * pi / (kappa * wavevector)

    def condition(x):
        response = disk_response(wavevector, x * base, fermi_k)
        return 1 - coulomb * np.dot(weights, response)
    return brentq(condition, 0.6, 2.0, xtol=1e-14, rtol=1e-13)


def rpa_cold(wavevector):
    return rpa_ratio(wavevector, np.array([k_f]), np.array([1.0]))


small_q = q / 100
coefficient = ((rpa_cold(small_q)**2 - 1) * a * small_q
               / (v_f * small_q)**2)
assert close(coefficient, 0.75, 0.01)
motion_shift = 0.75 * v_f**2 * q / a
rpa_shift = rpa_cold(q)**2 - 1
assert close(rpa_shift, motion_shift, 0.1)


# Thermal electrons: a Fermi distribution is a weighted set of filled disks
def thermal_shift(temperature):
    kt = sc.k * temperature / hartree
    mu = kt * np.log(np.expm1(e_f / kt))
    top = max(mu, 0) + 40 * kt
    nodes, weights = np.polynomial.legendre.leggauss(240)
    energy = top * (nodes + 1) / 2
    weights = weights * top / 2
    argument = (energy - mu) / kt
    occupation = 1 / (np.exp(argument) + 1)
    edge = weights / (4 * kt * np.cosh(argument / 2)**2)
    assert close(g * mass / (2 * pi) * np.dot(weights, occupation), n, 1e-6)
    mean_energy = (np.dot(weights, energy * occupation)
                   / np.dot(weights, occupation))
    ratio = rpa_ratio(small_q, np.sqrt(2 * mass * energy), edge)
    measured = (ratio**2 - 1) * a / small_q
    assert close(measured, 3 * mean_energy / mass, 0.02)
    return 3 * mean_energy / mass * q / a


thermal_cold = thermal_shift(temp_cold)
thermal_room = thermal_shift(temp_room)


# Exchange, local-density estimate from the overlap of two Fermi disks
overlap = quad(lambda x: 4 * (np.arccos(x) - x * np.sqrt(1 - x * x)), 0, 1)[0]


def exchange_energy(areal_density):
    fermi_k = np.sqrt(4 * pi * areal_density / g)
    return -g / (8 * pi**2 * kappa) * fermi_k**3 * overlap


dn = 0.01 * n
exchange_kernel = (exchange_energy(n + dn) - 2 * exchange_energy(n)
                   + exchange_energy(n - dn)) / dn**2
exchange_shift = exchange_kernel * kappa * q / (2 * pi)
assert close(exchange_shift, -2 * q / (pi * g * k_f), 1e-3)


# Retardation: zero of the field-matching determinant at the sheet
q_ret = a * kappa / c_light**2


def retarded_omega2(wavevector):
    return a * wavevector**2 / (np.sqrt(wavevector**2 + q_ret**2 / 4)
                                + q_ret / 2)


def matched_omega2(wavevector):
    light = c_light * wavevector / np.sqrt(kappa)

    def determinant(x):
        decay = wavevector * np.sqrt(1 - x * x)
        sheet = 4 * pi * n / (mass * kappa * (x * light)**2)
        return np.linalg.det(np.array(
            [[-decay / wavevector, -decay / wavevector],
             [1 - sheet * decay, -1.0]]))
    return (light * brentq(determinant, 0.01, 1 - 1e-9, xtol=1e-14))**2


for factor in (0.1, 1.0, 10.0):
    assert close(matched_omega2(factor * q_ret),
                 retarded_omega2(factor * q_ret), 1e-7)
light_ratio = (np.sqrt(matched_omega2(0.1 * q_ret))
               / (c_light * 0.1 * q_ret / np.sqrt(kappa)))
assert 0.99 < light_ratio < 1
retardation_shift = retarded_omega2(q) / (a * q) - 1


# Thickness: average of the decaying potential over a sin^2 density
def form_factor(qw):
    s = (np.arange(1000) + 0.5) / 1000
    profile = 2 * np.sin(pi * s)**2 / 1000
    return profile @ np.exp(-qw * abs(s[:, None] - s[None, :])) @ profile


slope = (1 - form_factor(1e-3)) / 1e-3
assert close(slope, 1 / 3 - 5 / (4 * pi**2), 2e-3)
thickness_shift = form_factor(q_nm * width_nm) - 1

# Subband spacing in a well with infinite barriers
points = 1000
dz = width_nm * nm / (points + 1)
levels = eigh_tridiagonal(np.full(points, 1 / (mass_perp * dz**2)),
                          np.full(points - 1, -0.5 / (mass_perp * dz**2)),
                          eigvals_only=True, select="i", select_range=(0, 1))
spacing = levels[1] - levels[0]
assert close(spacing, 3 * pi**2 / (2 * mass_perp * (width_nm * nm)**2), 1e-4)

# Printed numbers
speed = bohr / time_au
v_thermal = np.sqrt(sc.k * temp_room / (mass * sc.m_e))
print(f"density n = {density_cm2:.1e} cm^-2")
print(f"in-plane mass = {mass} m_e; perpendicular = {mass_perp} m_e")
print(f"kappa = {kappa}; well kappa = {kappa_well}; g = {g}")
print(f"well width = {width_nm:.0f} nm")
print(f"plasmon wavelength = {wavelength_nm:.0f} nm")
print(f"wavevector q = {q_nm:.5f} nm^-1")
print(f"n = {n:.4e} bohr^-2; q = {q:.4e} bohr^-1")
print(f"a = {a:.4e} atomic units; omega = {omega:.4e} hartree")
print(f"omega = {omega_si:.4e} rad/s")
print(f"frequency = {omega_si / (2 * pi) / 1e12:.3f} THz")
print(f"quantum = {omega / mev:.3f} meV")
print(f"phase velocity = {omega / q * speed:.3e} m/s")
print(f"group velocity = {omega / q / 2 * speed:.3e} m/s")
print(f"Fermi wavevector = {k_f * nm:.4f} nm^-1")
print(f"Fermi velocity = {v_f * speed:.3e} m/s")
print(f"Fermi energy = {e_f / mev:.3f} meV")
print(f"q v_F / omega = {q * v_f / omega:.4f}")
print("wavelength nm, sheet law THz, random-phase THz:")
for length in (2000.0, 1000.0, 500.0, 250.0):
    trial_q = 2 * pi / (length * nm)
    f_thz = np.sqrt(a * trial_q) / time_au / (2 * pi) / 1e12
    print(f"  {length:.0f}  {f_thz:.4f}  {f_thz * rpa_cold(trial_q):.4f}")
print(f"exponent from charged lines = {exponent:.6f}")
print(f"motion coefficient from random phase = {coefficient:.4f}")
print("Changes of omega^2 at the example wavelength:")
print(f"  electron motion, 0 K, leading = {100 * motion_shift:+.2f} %")
print(f"  electron motion, 0 K, full RPA = {100 * rpa_shift:+.2f} %")
print(f"  electron motion, {temp_cold:.0f} K = {100 * thermal_cold:+.2f} %")
print(f"  exchange estimate = {100 * exchange_shift:+.2f} %")
print(f"  well thickness = {100 * thickness_shift:+.2f} %")
print(f"  well permittivity = {100 * mismatch_shift:+.2f} %")
print(f"  retardation = {100 * retardation_shift:+.5f} %")
for depth, (air, metal) in surface_shift.items():
    print(f"  air surface at {depth:.0f} nm = {100 * air:+.2f} %")
    print(f"  metal gate at {depth:.0f} nm = {100 * metal:+.2f} %")
print(f"mobility at {temp_cold:.0f} K = {mobility_cold:.0f} cm2/Vs")
print(f"collision time = {tau_cold * time_au * 1e12:.2f} ps")
print(f"omega tau = {omega * tau_cold:.1f}")
print(f"overdamped beyond wavelength {2*pi/q_damp/nm/1e6:.1f} mm")
print(f"wavelength at q_r = {2 * pi / q_ret / nm / 1e6:.1f} mm")
print(f"omega / light line at 0.1 q_r = {light_ratio:.4f}")
print(f"subband spacing = {spacing / mev:.2f} meV")
print(f"kT at {temp_cold:.0f} K = {sc.k*temp_cold/sc.e*1e3:.3f} meV")
print(f"kT at {temp_room:.0f} K = {sc.k*temp_room/sc.e*1e3:.2f} meV")
print(f"mobility at {temp_room:.0f} K = {mobility_room:.0f} cm2/Vs")
print(f"collision time at 300 K = {tau_room * time_au * 1e12:.3f} ps")
print(f"omega tau at 300 K = {omega * tau_room:.2f}")
print(f"damped frequency, 300 K = {omega_room/time_au/2/pi/1e12:.3f} THz")
print(f"thermal motion, 300 K, leading = {100 * thermal_room:+.1f} %")
print(f"omega/(q v_th) at 300 K = {omega_si/(q_nm*1e9*v_thermal):.2f}")
print("tests ok")
```

Printed output:

```
density n = 5.0e+11 cm^-2
in-plane mass = 0.19 m_e; perpendicular = 0.92 m_e
kappa = 13.0; well kappa = 11.7; g = 4
well width = 10 nm
plasmon wavelength = 500 nm
wavevector q = 0.01257 nm^-1
n = 1.4001e-05 bohr^-2; q = 6.6498e-04 bohr^-1
a = 3.5617e-05 atomic units; omega = 1.5390e-04 hartree
omega = 6.3624e+12 rad/s
frequency = 1.013 THz
quantum = 4.188 meV
phase velocity = 5.063e+05 m/s
group velocity = 2.532e+05 m/s
Fermi wavevector = 0.1253 nm^-1
Fermi velocity = 7.636e+04 m/s
Fermi energy = 3.150 meV
q v_F / omega = 0.1508
wavelength nm, sheet law THz, random-phase THz:
  2000  0.5063  0.5074
  1000  0.7160  0.7191
  500  1.0126  1.0212
  250  1.4320  1.4567
exponent from charged lines = 0.500000
motion coefficient from random phase = 0.7500
Changes of omega^2 at the example wavelength:
  electron motion, 0 K, leading = +1.71 %
  electron motion, 0 K, full RPA = +1.72 %
  electron motion, 4 K = +1.77 %
  exchange estimate = -1.60 %
  well thickness = -2.55 %
  well permittivity = +1.25 %
  retardation = -0.00185 %
  air surface at 200 nm = +0.56 %
  metal gate at 200 nm = -0.66 %
  air surface at 50 nm = +24.40 %
  metal gate at 50 nm = -28.46 %
mobility at 4 K = 100000 cm2/Vs
collision time = 10.80 ps
omega tau = 68.7
overdamped beyond wavelength 9.4 mm
wavelength at q_r = 13.5 mm
omega / light line at 0.1 q_r = 0.9951
subband spacing = 12.26 meV
kT at 4 K = 0.345 meV
kT at 300 K = 25.85 meV
mobility at 300 K = 2000 cm2/Vs
collision time at 300 K = 0.216 ps
omega tau at 300 K = 1.37
damped frequency, 300 K = 0.943 THz
thermal motion, 300 K, leading = +28.9 %
omega/(q v_th) at 300 K = 3.27
tests ok
```
